# Intrinsic Conductivity and Interface Resistance from Two Thin Low-k Films: a numerical check

```python
# Result under test: a film of thickness d, intrinsic conductivity k and total
# interface resistance R has apparent conductivity k_app = d/(d/k + R).
# Two films (0.268 W/(m K) at 50 nm, 0.291 W/(m K) at 200 nm) then give
# k near 0.30 W/(m K) and R near 2e-8 m^2 K/W.
# r = d/k_app is the total thermal resistance of unit area. SI units inside.
import numpy as np
from itertools import product
from scipy.constants import nano, micro
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import fsolve
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

d1, d2 = 50 * nano, 200 * nano
kapp1, kapp2 = 0.268, 0.291
UNIT = 1e-8  # printing unit of resistance, m^2 K/W


def recover(da, db, ra, rb):
    """Intrinsic conductivity and interface resistance from two films."""
    return (db - da) / (rb - ra), (db * ra - da * rb) / (db - da)


def network_kapp(d, k, r_top, r_bottom, cells=40):
    """Apparent conductivity from heat balance of every cell of the film."""
    h = d / cells
    link = np.full(cells + 1, k / h)
    link[0] = 1 / (r_top + h / (2 * k))
    link[-1] = 1 / (r_bottom + h / (2 * k))
    balance = (np.diag(link[:-1] + link[1:])
               - np.diag(link[1:-1], 1) - np.diag(link[1:-1], -1))
    source = np.zeros(cells)
    source[0] = link[0]  # top contact at 1 K, bottom contact at 0 K
    temperature = np.linalg.solve(balance, source)
    return link[-1] * temperature[-1] * d


r1, r2 = d1 / kapp1, d2 / kapp2
k, R = recover(d1, d2, r1, r2)

# Numerical inversion of the heat-balance network against the closed formulas
def mismatch(p):
    return [network_kapp(d1, p[0], 0.3 * p[1] * UNIT, 0.7 * p[1] * UNIT) - kapp1,
            network_kapp(d2, p[0], 0.3 * p[1] * UNIT, 0.7 * p[1] * UNIT) - kapp2]


k_num, R_num = fsolve(mismatch, [0.25, 1.0], xtol=1e-12)
assert abs(k_num / k - 1) < 1e-6 and abs(R_num * UNIT / R - 1) < 1e-5
# The rounded answers reproduce the data to all three decimals
back1 = network_kapp(d1, 0.30, 1e-8, 1e-8)
back2 = network_kapp(d2, 0.30, 1e-8, 1e-8)
assert round(back1, 3) == kapp1 and round(back2, 3) == kapp2
# Only the sum of the two interface resistances matters
assert abs(network_kapp(d1, 0.30, 0.2e-8, 1.8e-8) - back1) < 1e-9
# Prediction for a thinner film
d3 = 20 * nano
kapp3 = d3 / (d3 / k + R)
assert abs(network_kapp(d3, k, R / 2, R / 2) / kapp3 - 1) < 1e-8

# Range allowed by rounding of the data: corners against random interior points
half = 0.0005
corners = np.array([recover(d1, d2, d1 / (kapp1 + s * half), d2 / (kapp2 + t * half))
                    for s, t in product((-1, 1), repeat=2)])
k_lo, R_lo = corners.min(axis=0)
k_hi, R_hi = corners.max(axis=0)
rng = np.random.default_rng(1)
u = rng.uniform(-half, half, (2, 20000))
k_in, R_in = recover(d1, d2, d1 / (kapp1 + u[0]), d2 / (kapp2 + u[1]))
assert k_lo <= k_in.min() and k_in.max() <= k_hi
assert R_lo <= R_in.min() and R_in.max() <= R_hi
assert k_lo < 0.30 < k_hi and R_lo < 2e-8 < R_hi

# Independent 1 % errors of the two apparent conductivities
e = 0.01
sig_k = k * e * np.hypot(r1, r2) / (r2 - r1)
sig_R = e * np.hypot(d2 * r1, d1 * r2) / (d2 - d1)
g = 1 + e * rng.standard_normal((2, 200000))
k_mc, R_mc = recover(d1, d2, d1 / (kapp1 * g[0]), d2 / (kapp2 * g[1]))
assert abs(k_mc.std() / sig_k - 1) < 0.02  # sampling and curvature
assert abs(R_mc.std() / sig_R - 1) < 0.02

# Thickness error of the thin film, measured resistance held fixed
slope_d1 = -d2 / (k * (d2 - d1))
step = 0.01 * nano
slope_num = (recover(d1 + step, d2, r1, r2)[1]
             - recover(d1 - step, d2, r1, r2)[1]) / (2 * step)
assert abs(slope_num / slope_d1 - 1) < 1e-5
shift_thin = recover(d1 + nano, d2, r1, r2)[1] - R
shift_thick = recover(d1, d2 + nano, r1, r2)[1] - R


def edge_width(n, length=4):
    """Extra width per edge of an isothermal heater, in film thicknesses."""
    nx, ny = 2 * length * n + 1, n + 1
    ids = np.arange(nx * ny).reshape(nx, ny)
    wh = np.ones((nx - 1, ny))
    wh[:, [0, -1]] = 0.5
    wv = np.ones((nx, ny - 1))
    wv[[0, -1], :] = 0.5
    a = np.concatenate([ids[:-1].ravel(), ids[:, :-1].ravel()])
    b = np.concatenate([ids[1:].ravel(), ids[:, 1:].ravel()])
    w = np.concatenate([wh.ravel(), wv.ravel()])
    m = coo_matrix((w, (a, b)), shape=(nx * ny, nx * ny))
    m = (m + m.T).tocsr()
    lap = (diags(np.asarray(m.sum(axis=1)).ravel()) - m).tocsr()
    temp = np.zeros(nx * ny)
    hot = ids[:length * n + 1, -1]
    temp[hot] = 1.0
    fixed = np.zeros(nx * ny, bool)
    fixed[hot] = True
    fixed[ids[:, 0]] = True
    free = np.flatnonzero(~fixed)
    rhs = -(lap @ temp)[free]
    temp[free] = spsolve(lap[free][:, free].tocsc(), rhs)
    return temp @ (lap @ temp) - length


edge = np.log(4) / np.pi
coarse, fine = edge_width(16), edge_width(32)
edge_num = 2 * fine - coarse  # removes the error linear in the grid step
assert abs(edge_num - edge) < 0.005
w_heater = 20 * micro
spread1, spread2 = 2 * edge * d1 / w_heater, 2 * edge * d2 / w_heater
k_sp, R_sp = recover(d1, d2, r1 * (1 + spread1), r2 * (1 + spread2))

# Substrate: uniformly heated strip inside an isothermal half-cylinder
k_si, L_far = 150.0, 500 * micro
R_sub = w_heater / (np.pi * k_si) * (np.log(L_far / w_heater) + 1.5)
mean_log = 2 * dblquad(lambda s, x: np.log(L_far / (w_heater * s)),
                       0, 1, 0, lambda x: x)[0]
assert abs(w_heater / (np.pi * k_si) * mean_log / R_sub - 1) < 1e-5
shift_sub = 0.01 * R_sub
k_off, R_off = recover(d1, d2, r1 + shift_sub, r2 + shift_sub)
assert abs(k_off / k - 1) < 1e-9 and abs((R_off - R) / shift_sub - 1) < 1e-6

# Heating: conductivity rises by the fraction beta per kelvin
beta, flux = 1e-3, 2e6
base = flux * R_sub
mean1, mean2 = base + flux * r1 / 2, base + flux * r2 / 2
# A strong coefficient makes the test sensitive
beta_test = 0.05
sol = solve_ivp(lambda x, T: [flux * d2 / (k * (1 + beta_test * T[0]))],
                (0, 1), [base], rtol=1e-10, atol=1e-12)
drop = sol.y[0, -1] - base
k_eff = flux * d2 / drop
assert abs(k_eff / (k * (1 + beta_test * (base + drop / 2))) - 1) < 1e-7
R_heat = recover(d1, d2, r1 * (1 + beta * mean1), r2 * (1 + beta * mean2))[1]

# Kinetic estimate of the mean free path
C_vol, v_sound = 1.5e6, 3000.0
third = quad(lambda mu: 0.5 * mu * mu, -1, 1)[0]  # mean squared direction cosine
mfp = 3 * k / (C_vol * v_sound)
assert abs(third * C_vol * v_sound * mfp / k - 1) < 1e-10

RU = "1e-8 m^2 K/W"
print(f"thicknesses: {d1/nano:.0f} and {d2/nano:.0f} nm")
print(f"apparent conductivities: {kapp1:.3f} and {kapp2:.3f} W/(m K)")
print(f"total resistance r1, 50 nm film: {r1/UNIT:.3f} {RU}")
print(f"total resistance r2, 200 nm film: {r2/UNIT:.3f} {RU}")
print(f"difference r2 - r1: {(r2-r1)/UNIT:.3f} {RU}")
print(f"intrinsic conductivity k: {k:.4f} W/(m K)")
print(f"interface resistance R: {R/UNIT:.3f} {RU}")
print(f"R converted: {R*1e9:.1f} m^2 K/GW")
print(f"numerical inversion: k {k_num:.4f} W/(m K), R {R_num:.3f} {RU}")
print(f"back check with k=0.30, R=2e-8: {back1:.4f} and {back2:.4f} W/(m K)")
print(f"interface share of r1 and r2: {100*R/r1:.1f} and {100*R/r2:.1f} %")
print(f"equivalent film thickness k*R: {k*R/nano:.1f} nm")
print(f"predicted k_app of {d3/nano:.0f} nm film: {kapp3:.3f} W/(m K)")
print(f"rounding range of k: {k_lo:.4f} to {k_hi:.4f} W/(m K)")
print(f"rounding range of R: {R_lo/UNIT:.2f} to {R_hi/UNIT:.2f} {RU}")
print(f"1 % data errors, sigma_k: {sig_k:.4f} W/(m K) = {100*sig_k/k:.1f} %")
print(f"1 % data errors, sigma_R: {sig_R/UNIT:.2f} {RU} = {100*sig_R/R:.0f} %")
print(f"shift of R, thin film 1 nm thicker: {shift_thin/UNIT:+.2f} {RU}")
print(f"shift of R, thick film 1 nm thicker: {shift_thick/UNIT:+.2f} {RU}")
print(f"heater width (chosen): {w_heater/micro:.0f} um")
print(f"edge width per edge, isothermal heater: formula {edge:.4f} d, 2D solution {edge_num:.4f} d")
print(f"edge spreading, 50 and 200 nm: {100*spread1:.2f} and {100*spread2:.2f} %")
print(f"k corrected for spreading: {k_sp:.4f} W/(m K)")
print(f"shift of R from spreading: {(R_sp-R)/UNIT:+.2f} {RU}")
print(f"silicon conductivity (rough): {k_si:.0f} W/(m K)")
print(f"far isotherm radius (chosen): {L_far/micro:.0f} um")
print(f"substrate resistance: {R_sub/UNIT:.1f} {RU}")
print(f"shift of R, 1 % of substrate left in: {shift_sub/UNIT:+.2f} {RU}")
print(f"heat flux (chosen): {flux:.1e} W/m^2")
print(f"temperature coefficient of k (rough): {100*beta:.1f} % per K")
print(f"mean film heating, 50 and 200 nm: {mean1:.2f} and {mean2:.2f} K")
print(f"shift of R from heating: {(R_heat-R)/UNIT:+.3f} {RU}")
print(f"heat capacity (rough): {C_vol:.1e} J/(m^3 K)")
print(f"sound speed (rough): {v_sound:.0f} m/s")
print(f"kinetic mean free path: {mfp/nano:.1f} nm")
print(f"mean free path / 50 nm: {mfp/d1:.4f}")
print("no test failed")
```

Output:

```
thicknesses: 50 and 200 nm
apparent conductivities: 0.268 and 0.291 W/(m K)
total resistance r1, 50 nm film: 18.657 1e-8 m^2 K/W
total resistance r2, 200 nm film: 68.729 1e-8 m^2 K/W
difference r2 - r1: 50.072 1e-8 m^2 K/W
intrinsic conductivity k: 0.2996 W/(m K)
interface resistance R: 1.966 1e-8 m^2 K/W
R converted: 19.7 m^2 K/GW
numerical inversion: k 0.2996 W/(m K), R 1.966 1e-8 m^2 K/W
back check with k=0.30, R=2e-8: 0.2679 and 0.2913 W/(m K)
interface share of r1 and r2: 10.5 and 2.9 %
equivalent film thickness k*R: 5.9 nm
predicted k_app of 20 nm film: 0.231 W/(m K)
rounding range of k: 0.2987 to 0.3005 W/(m K)
rounding range of R: 1.88 to 2.05 1e-8 m^2 K/W
1 % data errors, sigma_k: 0.0043 W/(m K) = 1.4 %
1 % data errors, sigma_R: 0.34 1e-8 m^2 K/W = 17 %
shift of R, thin film 1 nm thicker: -0.45 1e-8 m^2 K/W
shift of R, thick film 1 nm thicker: +0.11 1e-8 m^2 K/W
heater width (chosen): 20 um
edge width per edge, isothermal heater: formula 0.4413 d, 2D solution 0.4411 d
edge spreading, 50 and 200 nm: 0.22 and 0.88 %
k corrected for spreading: 0.2962 W/(m K)
shift of R from spreading: -0.15 1e-8 m^2 K/W
silicon conductivity (rough): 150 W/(m K)
far isotherm radius (chosen): 500 um
substrate resistance: 20.0 1e-8 m^2 K/W
shift of R, 1 % of substrate left in: +0.20 1e-8 m^2 K/W
heat flux (chosen): 2.0e+06 W/m^2
temperature coefficient of k (rough): 0.1 % per K
mean film heating, 50 and 200 nm: 0.59 and 1.09 K
shift of R from heating: -0.010 1e-8 m^2 K/W
heat capacity (rough): 1.5e+06 J/(m^3 K)
sound speed (rough): 3000 m/s
kinetic mean free path: 0.2 nm
mean free path / 50 nm: 0.0040
no test failed
```
